\textbf{Student:} Zero-point energies depend on mass, but they are a quantum effect. Why should the ratio of two isotopic rates not simply tend to one as the temperature rises?

\textbf{Lecturer:} Because the classical rate contains the masses too. We will derive the limit and its first correction from four premises.
\begin{enumerate}
\item The nuclei move on one potential energy surface $V(\mathbf q)$ that does not depend on their masses. The vector $\mathbf q$ holds $N$ Cartesian displacements, and the solid is held fixed so that there is no free translation or rotation.
\item A jump leads from a minimum R over a saddle $\ddagger$ that lies higher by $\Delta V$. Near each point $V$ is replaced by its quadratic expansion, with Hessian $F_{ij}=\partial^2V/\partial q_i\partial q_j$. The matrix $F^{\mathrm R}$ is positive definite, and $F^\ddagger$ has one negative and $N-1$ positive eigenvalues.
\item The reactant is in thermal equilibrium, and flux that has passed the saddle does not return. Passage along the unstable mode is quantum transmission through a parabolic barrier.
\item One atom A has either the light mass $m_{\mathrm L}$ or the heavy mass $m_{\mathrm H}>m_{\mathrm L}$. All other masses stay the same.
\end{enumerate}
The rate $k$ refers to one path, since a number of equivalent paths common to both isotopes cancels in the ratio. We call the effect normal if $k_{\mathrm L}>k_{\mathrm H}$ and inverse if $k_{\mathrm L}<k_{\mathrm H}$.

\textbf{Student:} If $V$ is the same for both isotopes, where does the mass come in?

\textbf{Lecturer:} Through the normal modes. With the diagonal mass matrix $M$, the squared angular frequencies are the eigenvalues of
\begin{equation}
D=M^{-1/2}FM^{-1/2}.
\label{eq:D}
\end{equation}
By Sylvester's law of inertia, $D$ has as many negative eigenvalues as $F$. At R the eigenvalues are $(\omega_i^{\mathrm R})^2$, with $i=1,\dots,N$. At the saddle they are $(\omega_j^\ddagger)^2$, with $j=1,\dots,N-1$, and $-\omega_*^2$, where $\omega_*>0$ is the barrier frequency. Put $\beta=1/k_{\mathrm B}T$ and $u=\beta\hbar\omega$ for each mode.

With energy counted from the stationary point, a stable mode has the partition function $1/[2\sinh(u/2)]$. Let $Q^{\mathrm R}$ and $Q^\ddagger$ be the products of these factors over the stable modes. The unstable mode carries a flux $dE/2\pi\hbar$ in the energy interval $dE$, so premise 3 gives
\begin{equation}
k=\frac{\kappa}{2\pi\beta\hbar}\,\frac{Q^\ddagger}{Q^{\mathrm R}}\,e^{-\beta\Delta V},
\qquad
\kappa=\beta\int_{-\infty}^{\infty}P(E)\,e^{-\beta E}\,dE .
\label{eq:rate}
\end{equation}
Here $E$ is measured from the barrier top, and $P(E)=1/(1+e^{-2\pi E/\hbar\omega_*})$ is Kemble's transmission probability for a parabolic barrier. Substituting $\xi=e^{2\pi E/\hbar\omega_*}$ and $s=u_*/2\pi$ produces Euler's beta integral,
\begin{equation}
\kappa=s\int_0^\infty\frac{\xi^{-s}}{1+\xi}\,d\xi
=\frac{\pi s}{\sin\pi s}
=\frac{u_*/2}{\sin(u_*/2)},
\label{eq:kappa}
\end{equation}
which converges for $u_*<2\pi$. Its expansion, $\kappa=1+u_*^2/24+\dots$, is the Wigner correction.

\textbf{Student:} That leaves $2N-1$ stable frequencies, and any of them may shift on substitution. I do not see a simple limit there.

\textbf{Lecturer:} Separate the classical part first. Write $2\sinh(u/2)=u\,f(u)$ with $f(u)=\sinh(u/2)/(u/2)$. The reactant has one more stable mode than the saddle, so one factor $\beta\hbar$ is left over and cancels the one in Eq.~(\ref{eq:rate}). Then $k=k_{\mathrm{cl}}\Gamma$, with
\begin{equation}
k_{\mathrm{cl}}=\frac{1}{2\pi}\,\frac{\prod_i\omega_i^{\mathrm R}}{\prod_j\omega_j^\ddagger}\,e^{-\beta\Delta V},
\qquad
\Gamma=\kappa\,\frac{\prod_i f(u_i^{\mathrm R})}{\prod_j f(u_j^\ddagger)} .
\label{eq:split}
\end{equation}
As $T\to\infty$, every $u$ tends to zero and $\Gamma\to1$. A determinant is the product of the eigenvalues, and Eq.~(\ref{eq:D}) gives $\det D=\det F/\det M$. Hence
\begin{equation}
\prod_i(\omega_i^{\mathrm R})^2=\frac{\det F^{\mathrm R}}{\det M},
\qquad
\omega_*^2\prod_j(\omega_j^\ddagger)^2=\frac{|\det F^\ddagger|}{\det M}.
\end{equation}
Dividing the first relation by the second removes $\det M$, and
\begin{equation}
k_{\mathrm{cl}}=\frac{\omega_*}{2\pi}
\left(\frac{\det F^{\mathrm R}}{|\det F^\ddagger|}\right)^{1/2}e^{-\beta\Delta V}.
\label{eq:classical}
\end{equation}
By premise 1, everything here except $\omega_*$ is independent of the masses. The classical ratio of rates is therefore $\omega_{*\mathrm L}/\omega_{*\mathrm H}$ at every temperature.

\textbf{Student:} And the quantum factor? It has a sine for one mode and hyperbolic sines for the rest, so the barrier seems to need separate treatment.

\textbf{Lecturer:} Euler's product formulas put them on the same footing:
\begin{equation}
f(u)=\prod_{n=1}^\infty\left[1+\frac{u^2}{(2\pi n)^2}\right],
\qquad
\frac1\kappa=\prod_{n=1}^\infty\left[1-\frac{u_*^2}{(2\pi n)^2}\right].
\end{equation}
So $1/\kappa$ is the factor $f$ that belongs to the eigenvalue $-\omega_*^2$, and it completes the set of saddle eigenvalues in the denominator of $\Gamma$. With $\Omega_n=2\pi n/\beta\hbar$,
\begin{equation}
\Gamma=\prod_{n=1}^\infty
\frac{\det(1+D^{\mathrm R}/\Omega_n^2)}{\det(1+D^\ddagger/\Omega_n^2)} .
\end{equation}
Now require $u<2\pi$ for every mode of both isotopes, stable or unstable. All eigenvalues of $B=D/\Omega_n^2$ then have modulus below one, and the series $\ln\det(1+B)=\mathrm{tr}\,B-\frac12\mathrm{tr}\,B^2+\dots$ converges. From $\sum n^{-2}=\pi^2/6$ and $\sum n^{-4}=\pi^4/90$ we have $\sum\Omega_n^{-2}=(\beta\hbar)^2/24$ and $\frac12\sum\Omega_n^{-4}=(\beta\hbar)^4/(4\cdot6!)$. Thus
\begin{equation}
\ln\Gamma=\frac{(\beta\hbar)^2}{24}\,\mathrm{tr}\left[D^{\mathrm R}-D^\ddagger\right]
-\frac{(\beta\hbar)^4}{4\cdot6!}\,\mathrm{tr}\left[(D^{\mathrm R})^2-(D^\ddagger)^2\right]+O(T^{-6}).
\label{eq:series}
\end{equation}

\textbf{Student:} Atom A is coupled to its neighbours. Surely I still have to diagonalise the whole solid to get these terms.

\textbf{Lecturer:} A trace can be taken in the Cartesian basis, where $\mathrm{tr}\,D=\sum_iF_{ii}/m_i$. By premise 4, the terms of all other atoms cancel between the isotopes. Let $F_{\mathrm A}$ be the $3\times3$ diagonal block of atom A, so that $\mathrm{tr}\,F_{\mathrm A}$ is the Laplacian of $V$ with respect to the position of that atom. At either stationary point,
\begin{equation}
\mathrm{tr}\,D_{\mathrm L}-\mathrm{tr}\,D_{\mathrm H}
=\left(\frac1{m_{\mathrm L}}-\frac1{m_{\mathrm H}}\right)\mathrm{tr}\,F_{\mathrm A}.
\end{equation}
Combining this with Eqs.~(\ref{eq:classical}) and (\ref{eq:series}) gives the result:
\begin{equation}
\ln\frac{k_{\mathrm L}}{k_{\mathrm H}}
=\ln\frac{\omega_{*\mathrm L}}{\omega_{*\mathrm H}}
+\frac1{24}\left(\frac{\hbar}{k_{\mathrm B}T}\right)^2
\left(\frac1{m_{\mathrm L}}-\frac1{m_{\mathrm H}}\right)
\left(\mathrm{tr}\,F_{\mathrm A}^{\mathrm R}-\mathrm{tr}\,F_{\mathrm A}^\ddagger\right)+O(T^{-4}).
\label{eq:result}
\end{equation}
It holds under the four premises with all $u<2\pi$. Call the $T^{-2}$ term $\delta_2$. The next term, $\delta_4$, is the light-minus-heavy difference of the second term in Eq.~(\ref{eq:series}). Your couplings to the neighbours enter $\omega_*$, and they enter $\delta_4$ through $\mathrm{tr}\,D^2=\sum_{ij}F_{ij}^2/m_im_j$, but no off-diagonal element appears in $\delta_2$.

\textbf{Student:} Why keep tunnelling at all at high temperature? I would have set $\kappa=1$.

\textbf{Lecturer:} Then the sum over the saddle would miss the negative eigenvalue and equal $\mathrm{tr}\,D^\ddagger+\omega_*^2$. You would lose from $\delta_2$ the amount
\begin{equation}
\delta_{\mathrm W}=\frac{(\beta\hbar)^2}{24}\left(\omega_{*\mathrm L}^2-\omega_{*\mathrm H}^2\right),
\label{eq:wigner}
\end{equation}
which is of the same order in $1/T$ as $\delta_2$ itself. The Wigner correction is what turns the sum into a trace.

\textbf{Student:} Then I distrust the first term. The unstable mode can change direction when the mass changes. Could the heavy isotope not end up with the higher barrier frequency?

\textbf{Lecturer:} The Rayleigh principle excludes that. Applied to the lowest eigenvalue of $D^\ddagger$, with trial vector $M^{1/2}\mathbf q$, it reads
\begin{equation}
\omega_*^2=\max_{\mathbf q\ne0}\frac{-\mathbf q^{\mathsf T}F^\ddagger\mathbf q}{\mathbf q^{\mathsf T}M\mathbf q}.
\label{eq:rayleigh}
\end{equation}
Let $\mathbf q_{\mathrm L}$ and $\mathbf q_{\mathrm H}$ be the maximising vectors, which are the two unstable modes. For each, let $w=m_{\mathrm A}|\mathbf q_{\mathrm A}|^2/\mathbf q^{\mathsf T}M\mathbf q$ be the share of the mode's kinetic energy carried by atom A, so that $0\le w\le1$. With $r=m_{\mathrm H}/m_{\mathrm L}$, changing the mass of A at fixed displacement gives
\begin{equation}
\begin{aligned}
\mathbf q_{\mathrm L}^{\mathsf T}M_{\mathrm H}\mathbf q_{\mathrm L}
&=[1+(r-1)w_{\mathrm L}]\;\mathbf q_{\mathrm L}^{\mathsf T}M_{\mathrm L}\mathbf q_{\mathrm L},\\
\mathbf q_{\mathrm H}^{\mathsf T}M_{\mathrm L}\mathbf q_{\mathrm H}
&=[1-(1-1/r)w_{\mathrm H}]\;\mathbf q_{\mathrm H}^{\mathsf T}M_{\mathrm H}\mathbf q_{\mathrm H}.
\end{aligned}
\end{equation}
Use each isotope's mode as a trial vector for the other in Eq.~(\ref{eq:rayleigh}). The numerator contains no mass, so the first line yields $\omega_{*\mathrm H}^2\ge\omega_{*\mathrm L}^2/[1+(r-1)w_{\mathrm L}]$ and the second yields $\omega_{*\mathrm L}^2\ge\omega_{*\mathrm H}^2/[1-(1-1/r)w_{\mathrm H}]$. Together,
\begin{equation}
1\le\frac{1}{\sqrt{1-(1-1/r)w_{\mathrm H}}}
\le\frac{\omega_{*\mathrm L}}{\omega_{*\mathrm H}}
\le\sqrt{1+(r-1)w_{\mathrm L}}
\le\sqrt{\frac{m_{\mathrm H}}{m_{\mathrm L}}}.
\label{eq:bounds}
\end{equation}
The classical effect is therefore never inverse under our premises, however the mode turns. The ratio is one if A is at rest in the unstable mode, and $\sqrt{m_{\mathrm H}/m_{\mathrm L}}$ if A moves alone.

\textbf{Student:} So an inverse effect at high temperature would contradict the premises?

\textbf{Lecturer:} No, the bound concerns the first term of Eq.~(\ref{eq:result}). The term $\delta_2$ is negative when the atom is held more stiffly at the saddle, in the sense that $\mathrm{tr}\,F_{\mathrm A}^\ddagger>\mathrm{tr}\,F_{\mathrm A}^{\mathrm R}$. If also $w_{\mathrm L}=0$, the first term vanishes and $k_{\mathrm L}/k_{\mathrm H}$ approaches one from below. The two terms thus probe different things: the limit reflects how much the atom moves in crossing the barrier, and the $T^{-2}$ coefficient measures the change in its total stiffness.

\textbf{Student:} Then show me the size of each for an interstitial oxygen jump in silicon, $^{16}$O against $^{18}$O at 1300 K.

\textbf{Lecturer:} Take $m_{\mathrm L}=15.995$ amu and $m_{\mathrm H}=17.999$ amu. We assume a model with four coordinates: the oxygen displacements $x,y,z$, and the displacement $X$ along $x$ of one silicon neighbour of mass $m_{\mathrm{Si}}=27.977$ amu. Near either stationary point the energy above that point is
\begin{equation}
\tfrac12\left[g_x(x-X)^2+KX^2+g_yy^2+g_zz^2\right].
\end{equation}
The assumed constants $(g_x,g_y,g_z)$ are $(100,\,700,\,50)$ N/m at the minimum and $(-150,\,400,\,100)$ N/m at the saddle. For the spring that ties the neighbour to the lattice we assume $K=m_{\mathrm{Si}}(2\pi c\tilde\nu)^2=441$ N/m, where $\tilde\nu=517$ cm$^{-1}$ is the compiled transverse optical wavenumber of silicon at 300 K (Ioffe Institute). The numbers that follow belong to this model and are not predictions for real silicon.

For oxygen mass $m$, the eigenvalues of $D$ are $g_y/m$, $g_z/m$ and
\begin{equation}
\lambda_\pm=\frac p2\pm\sqrt{\frac{p^2}{4}-\frac{g_xK}{m\,m_{\mathrm{Si}}}},
\qquad
p=\frac{g_x}{m}+\frac{g_x+K}{m_{\mathrm{Si}}}.
\end{equation}
At the saddle $g_x<0$, so $\lambda_-=-\omega_*^2$ is the one negative eigenvalue. The barrier wavenumbers $\omega_*/2\pi c$ are 444.8 cm$^{-1}$ for $^{16}$O and 421.7 cm$^{-1}$ for $^{18}$O, and their ratio is 1.0550.

The oxygen's equation of motion gives $X/x=1+m\omega_*^2/g_x$ in the unstable mode, and hence $w_{\mathrm L}=0.9062$ and $w_{\mathrm H}=0.9069$. The inner bounds of Eq.~(\ref{eq:bounds}) are then 1.0547 and 1.0552. They enclose the ratio and lie below $\sqrt{m_{\mathrm H}/m_{\mathrm L}}=1.0608$.

\textbf{Student:} But is 1300 K high enough for the expansion, with springs that stiff?

\textbf{Lecturer:} The largest $u$ is 0.954, below $2\pi$, so the series converges. The oxygen traces are $\mathrm{tr}\,F_{\mathrm A}^{\mathrm R}=850$ N/m and $\mathrm{tr}\,F_{\mathrm A}^\ddagger=350$ N/m. They give $\delta_2=0.00301$, of which the Wigner part, Eq.~(\ref{eq:wigner}), is 0.00102. Equation~(\ref{eq:result}) becomes
\begin{equation}
\ln\frac{k_{16}}{k_{18}}\simeq 0.05350+0.00301,
\qquad
\frac{k_{16}}{k_{18}}\simeq 1.05815.
\end{equation}
The unexpanded rates of Eqs.~(\ref{eq:rate}) and (\ref{eq:kappa}) give 1.05811, and the next term, $\delta_4=-0.000037$, accounts for the difference of the logarithms to within a twentieth of that difference. In this model the classical limit supplies 94.7 per cent of $\ln(k_{16}/k_{18})$ at 1300 K.